## Anharmonic partition functions from VPT2 constants

The problems below take as their premise the level formula of second-order vibrational perturbation theory (VPT2) for a molecule without resonances,

$$E=G_0+\sum_i\omega_i\left(v_i+\frac{d_i}{2}\right)+\sum_{i\le j}x_{ij}\left(v_i+\frac{d_i}{2}\right)\left(v_j+\frac{d_j}{2}\right)+\sum_{t\le u}g_{tu}\,l_tl_u .\tag{1}$$

Mode $i$ has the harmonic quantum $\omega_i$, the degeneracy $d_i=1$ or $2$, and the quantum number $v_i=0,1,2,\dots$ The indices $t,u$ run over the doubly degenerate modes, whose vibrational angular momentum takes the values $l_t=-v_t,-v_t+2,\dots,v_t$. The anharmonic constants are $x_{ij}=x_{ji}$ and $g_{tu}$, and $G_0$ is a constant that places the zero of energy at the potential minimum.

Each set of quantum numbers counts as one state. Couplings between these states, rotation and nuclear spin are left out. All constants are energies, and numerical values are quoted as wavenumbers, that is, divided by $hc$. With $\beta=1/kT$ and the ground-state energy $E_0$, we write $q=\sum e^{-\beta E}$ for the vibrational partition function and $\tilde q=e^{\beta E_0}q$ for the same sum measured from the ground state.

### Problem 1. Levels in terms of fundamentals

Rewrite (1) as $E=E_0+\sum_i\nu_iv_i+W$, where $\nu_i$ is the fundamental, the energy needed to put one quantum into mode $i$ of the unexcited molecule.

**Solution.** Setting all quantum numbers to zero gives

$$E_0=G_0+\frac12\sum_i d_i\omega_i+\frac14\sum_{i\le j}d_id_jx_{ij}.\tag{2}$$

The quadratic terms are split with the identities

$$\left(v_i+\frac{d_i}{2}\right)^2=\frac{d_i^2}{4}+(1+d_i)v_i+v_i(v_i-1),$$

$$\left(v_i+\frac{d_i}{2}\right)\left(v_j+\frac{d_j}{2}\right)=\frac{d_id_j}{4}+\frac{d_jv_i+d_iv_j}{2}+v_iv_j ,$$

and $l_t^2=v_t+(l_t^2-v_t)$. Collecting the terms linear in $v_i$, with $g_{ii}=0$ for a nondegenerate mode, we find

$$\nu_i=\omega_i+(1+d_i)x_{ii}+g_{ii}+\frac12\sum_{j\ne i}d_jx_{ij}.\tag{3}$$

What remains is

$$W=\sum_i x_{ii}v_i(v_i-1)+\sum_{i<j}x_{ij}v_iv_j+\sum_t g_{tt}(l_t^2-v_t)+\sum_{t<u}g_{tu}l_tl_u .\tag{4}$$

Every term of $W$ vanishes in the ground state and in the states with a single quantum, since $v_t=1$ implies $l_t^2=1$. The coefficients (3) are therefore the fundamentals. If no mode is degenerate, they reduce to $\nu_i=\omega_i+2x_{ii}+\frac12\sum_{j\ne i}x_{ij}$.

### Problem 2. Simple perturbation theory

Simple perturbation theory (SPT) is defined by dropping $W$ while keeping the anharmonic $E_0$ and $\nu_i$. For positive $\nu_i$, find its partition function. For a nondegenerate mode, find also the averages of $v$ and $v(v-1)$ in the SPT distribution.

**Solution.** Without $W$ the energy is a sum over modes, so the partition function factorises and the modes are statistically independent. Put $z_i=e^{-\beta\nu_i}<1$. A nondegenerate mode contributes $\sum_v z^v=(1-z)^{-1}$. A doubly degenerate mode has $v+1$ values of $l$ for each $v$ and contributes $\sum_v(v+1)z^v=(1-z)^{-2}$. Hence

$$\ln q_{\rm SPT}=-\beta E_0-\sum_i d_i\ln\left(1-e^{-\beta\nu_i}\right).\tag{5}$$

For a nondegenerate mode the probability of $v$ is $(1-z)z^v$. Denoting SPT averages by $\langle\cdots\rangle_0$ and differentiating the geometric series, we obtain

$$\langle v\rangle_0=(1-z)\,z\frac{d}{dz}\frac{1}{1-z}=\frac{1}{e^{\beta\nu}-1}\equiv n,$$

$$\langle v(v-1)\rangle_0=(1-z)\,z^2\frac{d^2}{dz^2}\frac{1}{1-z}=2n^2 .\tag{6}$$

From here on, $n_i=1/(e^{\beta\nu_i}-1)$ is evaluated with the fundamental $\nu_i$.

### Problem 3. The first-order correction

Expand $\ln q$ to first order in $W$ at fixed $E_0$ and $\nu_i$, and determine the sign of the remainder. Evaluate the result for a molecule with nondegenerate modes.

**Solution.** A negative $x_{ii}$ makes (1) fall without bound as $v_i$ grows, so we define the sum over a finite set $\mathcal S$ of states. Introduce a parameter $\lambda$:

$$q(\lambda)=e^{-\beta E_0}\sum_{\mathcal S}\exp\left[-\beta\left(\sum_i\nu_iv_i+\lambda W\right)\right].$$

The finite sum may be differentiated term by term:

$$\frac{d\ln q}{d\lambda}=-\beta\langle W\rangle_{\lambda,\mathcal S},\qquad \frac{d^2\ln q}{d\lambda^2}=\beta^2\,\mathrm{Var}_{\lambda,\mathcal S}(W).$$

The mean and the variance are taken with the weights of the sum $q(\lambda)$. By Taylor's theorem there is a $\lambda^*$ between 0 and 1 for which

$$\ln q(1)=\ln q(0)-\beta\langle W\rangle_{0,\mathcal S}+\frac12\beta^2\,\mathrm{Var}_{\lambda^*,\mathcal S}(W).\tag{7}$$

The remainder is of second order in the constants of $W$ and is not negative. On the set $\mathcal S$, the first two terms are thus a lower bound to $\ln q$.

These two terms are built from polynomials in the quantum numbers multiplied by geometric weights. As $\mathcal S$ grows to include all states, they converge to $\ln q_{\rm SPT}$ and $-\beta\langle W\rangle_0$. We adopt two premises: $\mathcal S$ is large enough for these limits to be used, and the remainder in (7) is small enough to be dropped. Then

$$\ln q\simeq\ln q_{\rm SPT}-\beta\langle W\rangle_0 .\tag{8}$$

For nondegenerate modes, (6) gives the diagonal terms of (4), and independence gives $\langle v_iv_j\rangle_0=n_in_j$ for $i\ne j$. Therefore

$$\ln q\simeq-\frac{E_0}{kT}-\sum_i\ln\left(1-e^{-\nu_i/kT}\right)-\frac{1}{kT}\left[\sum_i2x_{ii}n_i^2+\sum_{i<j}x_{ij}n_in_j\right].\tag{9}$$

The first two terms are SPT, and the third is the first-order anharmonic correction.

### Problem 4. Doubly degenerate bends

Find the contribution of a doubly degenerate bend to the bracket in (9), including its coupling to other modes, and write the general result.

**Solution.** Drop the mode index and define $v_\pm=(v\pm l)/2$. The allowed pairs $(v,l)$ correspond one to one to the pairs of non-negative integers $(v_+,v_-)$. The SPT weight is $z^v=z^{v_+}z^{v_-}$, so $v_+$ and $v_-$ behave as two independent nondegenerate modes with the same mean occupation $n$.

Substituting $v=v_++v_-$ and $l=v_+-v_-$ into the bend's own part of (4) gives

$$x\,v(v-1)+g\,(l^2-v)=(x+g)\left[v_+(v_+-1)+v_-(v_--1)\right]+2(x-g)\,v_+v_- .$$

By (6) its average is

$$4(x+g)n^2+2(x-g)n^2=(6x+2g)\,n^2 .\tag{10}$$

For the couplings we need $\langle v_i\rangle_0=d_in_i$ and $\langle l_t\rangle_0=n_t-n_t=0$. Independence of different modes then gives

$$\langle v_iv_j\rangle_0=d_id_j\,n_in_j\quad(i\ne j),\qquad\langle l_tl_u\rangle_0=0\quad(t\ne u).$$

The constants $g_{tu}$ with $t\ne u$ thus drop out at first order. The general result is

$$\ln q\simeq-\frac{E_0}{kT}-\sum_id_i\ln\left(1-e^{-\nu_i/kT}\right)-\frac{B}{kT},\qquad B=\langle W\rangle_0=\sum_{i\le j}C_{ij}n_in_j ,\tag{11}$$

with $C_{ii}=2x_{ii}$ for a nondegenerate mode, $C_{tt}=6x_{tt}+2g_{tt}$ for a doubly degenerate one, and $C_{ij}=d_id_jx_{ij}$ for $i<j$.

### Problem 5. Temperature dependence

(a) Compare the step from the harmonic model to SPT with the step from SPT to (11) at low temperature, and find the high-temperature form of the correction. (b) Find the corrections to the SPT Helmholtz energy, entropy and internal energy.

**Solution.** (a) The harmonic model has $\ln\tilde q_{\rm HO}=-\sum_id_i\ln(1-e^{-\beta\omega_i})$. The derivative of $-\ln(1-e^{-\beta\nu})$ with respect to $\nu$ is $-\beta n$, so to first order in $\nu_i-\omega_i$

$$\ln\tilde q_{\rm SPT}-\ln\tilde q_{\rm HO}=-\beta\sum_id_in_i(\nu_i-\omega_i).$$

This is linear in the occupations, whereas $\beta B$ is quadratic in them. When all $n_i\ll1$, SPT therefore contains the anharmonic terms of lowest order in the occupations.

When $kT\gg\nu_i$ for all modes, $n_i\simeq kT/\nu_i$ and

$$-\beta B\simeq-kT\sum_{i\le j}\frac{C_{ij}}{\nu_i\nu_j}.$$

Unless this sum vanishes, the correction grows in proportion to $T$, and requiring it to be small sets an upper limit on the temperature.

(b) From $A=-kT\ln q$, the correction per molecule is $\Delta A=B$. Differentiating $n_i$ gives $T\,dn_i/dT=y_in_i$, where $y_i=\beta\nu_i(1+n_i)$. Then $\Delta S=-dB/dT$ and $\Delta U=\Delta A+T\Delta S$ become

$$\Delta S=-\frac1T\sum_{i\le j}C_{ij}n_in_j\,(y_i+y_j),\qquad\Delta U=\sum_{i\le j}C_{ij}n_in_j\,(1-y_i-y_j).\tag{12}$$

### Problem 6. A model of the acetylene bends at 1000 K

Model the bending motion of acetylene by two doubly degenerate modes, labelled 4 and 5, with the stretches left out. Assume $G_0=0$ and the following round constants, in cm⁻¹. They are assumed parameters, and the results are those of the model.

| $\omega_4$ | $\omega_5$ | $x_{44}$ | $x_{55}$ | $x_{45}$ | $g_{44}$ | $g_{55}$ | $g_{45}$ |
|---|---|---|---|---|---|---|---|
| 600 | 750 | 3 | −2 | −2 | 1 | 3 | 6 |

Evaluate (11) and (12) at 1000 K. Compare the partition function with a direct sum of Boltzmann factors of the levels (1) over all states with $v_4,v_5\le N$, for an assumed cutoff $N$ = 20.

**Solution.** With $d_4=d_5=2$, equations (2) and (3) give

- $E_0=\omega_4+\omega_5+x_{44}+x_{55}+x_{45}$ = 1349 cm⁻¹,
- $\nu_4=\omega_4+3x_{44}+g_{44}+x_{45}$ = 608 cm⁻¹,
- $\nu_5=\omega_5+3x_{55}+g_{55}+x_{45}$ = 745 cm⁻¹.

The thermal energy corresponds to 695.0 cm⁻¹, so the occupations are $n_4$ = 0.7151 and $n_5$ = 0.5206. The three contributions to $B$ are

- $(6x_{44}+2g_{44})\,n_4^2$ = 10.23 cm⁻¹,
- $(6x_{55}+2g_{55})\,n_5^2$ = -1.63 cm⁻¹,
- $4x_{45}\,n_4n_5$ = -2.98 cm⁻¹.

The positive term of mode 4 outweighs the two negative terms. The total is $B$ = 5.62 cm⁻¹, and the correction to $\ln q$ is $-\beta B$ = -0.00809.

With $y_4$ = 1.500 and $y_5$ = 1.630, the molar corrections to SPT are $\Delta A$ = 67.3 J/mol, $\Delta U$ = −125 J/mol and $\Delta S$ = −0.192 J/(mol K).

For the direct sum we first check the cutoff. The SPT probability that a bend lies above it is

$$(1-z)^2\sum_{v>N}(v+1)z^v=z^{N+1}\left[N+2-(N+1)z\right],$$

which is 1.4 × 10⁻⁷ for mode 4 and 2.5 × 10⁻⁹ for mode 5. The direct sum includes every allowed $l_4$ and $l_5$, and with them the term $g_{45}l_4l_5$. Measuring each partition function from its own ground state, we obtain:

| Treatment | $\tilde q$ | $\ln\tilde q$ | Deviation of $\ln\tilde q$ from the direct sum |
|---|---|---|---|
| Harmonic, with $\omega_i$ | 6.864 | 1.92636 | 0.01643 |
| SPT, equation (5) | 6.802 | 1.91718 | 0.00725 |
| First order, equation (11) | 6.747 | 1.90909 | -0.00084 |
| Direct sum | 6.753 | 1.90993 | 0 |

In this model SPT lies closer to the direct sum than the harmonic value does, and the first-order correction reduces the magnitude of the SPT deviation by a further factor of 8.6. The first-order value lies below the direct sum, in agreement with the sign of the remainder in (7).

Restoring the zero-point term, $-\beta E_0$ = -1.9409, gives the bending partition function measured from the potential minimum. At 1000 K it is 0.9766 in SPT and 0.9687 with the first-order correction, against 0.9695 from the direct sum.